Dear colleague,

The Cabrera–Mott limiting thickness rests on an activation barrier that falls linearly with the electric field. This linearity assumes that the ion's rest site and its saddle point stay where they are when the field is switched on. With a smooth energy profile both of them move, and the barrier falls less. In the model film treated below, the first correction lowers the limiting thickness by 7.30 percent at 300 K and by 1.05 percent at 500 K.

**The law and its premises**

Take a metal line in dry oxygen between 300 and 500 K, covered by an oxide of thickness $X$. A fixed Mott potential $V$ drops across the oxide, and the field $V/X$ is uniform. An ion of charge $q>0$ leaves the metal by crossing a barrier of height $W$, whose top lies a distance $a$ from the rest site. The field pulls the ion outward with the force

$$F=\frac{qV}{X}.$$

If the rest site and the saddle point are fixed, the field does the work $Fa$ between them, and the barrier becomes $W-Fa$. This is the step I want to examine.

I leave out return jumps, let each injected ion add the same volume of oxide, and hold the rate prefactor $u_0$ constant. The growth rate is then

$$\frac{dX}{dt}=u_0\,e^{-(W-Fa)/kT}=u\,e^{X_1/X},\qquad u=u_0e^{-W/kT},\qquad X_1=\frac{qaV}{kT}.$$

To integrate it, use

$$\frac{d}{dX}\left[\frac{X^2}{X_1}e^{-X_1/X}\right]=\left(1+\frac{2X}{X_1}\right)e^{-X_1/X}.$$

For $X\ll X_1$ the second term in the bracket on the right drops out. I also drop the contribution of the thin starting film. This leaves $ut=(X^2/X_1)e^{-X_1/X}$, which is the inverse logarithmic law:

$$\frac{X_1}{X}=\lambda,\qquad \lambda=\ln\frac{X^2}{uX_1t}.$$

The limiting thickness follows from the rate itself, without the integral. I call growth stopped when the rate has fallen to $v_s$, which I set at 0.1 nm in 10⁵ s. The barrier at that moment must equal $SkT$, with $S=\ln(u_0/v_s)$. For an assumed prefactor $u_0$ of 100 m/s, $S$ is 39.1. With the linear barrier, $W-Fa=SkT$ gives

$$X_L^{(0)}=\frac{X_1}{W/kT-S}=\frac{qaV}{pW},\qquad p=1-\frac{SkT}{W}.$$

A limit exists if $W>SkT$, so that $0<p<1$. The number $p$ is the fraction of the barrier that the field has to remove at the stopping point. For an assumed barrier $W$ of 1.8 eV, it is 0.438 at 300 K. The linear formula is therefore being used at a field that takes away a sizeable part of the barrier.

**Letting the two points move**

Let $U(x)$ be the energy profile without the field, with its minimum at $x=0$ and its maximum at $x=a$. Near these points a smooth profile has the form

$$U\approx\tfrac12k_wx^2,\qquad U\approx W-\tfrac12k_s(x-a)^2,$$

where $k_w$ and $k_s$ are positive stiffnesses. The field adds $-Fx$. The minimum moves outward by $F/k_w$, and its energy becomes $-F^2/2k_w$. The maximum moves inward by $F/k_s$, and its energy becomes $W-Fa+F^2/2k_s$. The difference is the barrier to second order in $F$:

$$B=W-Fa+\frac{F^2}{2}\left(\frac1{k_w}+\frac1{k_s}\right).$$

The two points approach each other, so the field acts over a shorter path. Both shifts raise the barrier above the linear estimate. Written with the dimensionless field work $\varphi=Fa/W$, the result is

$$\frac{B}{W}=1-\varphi+\kappa\varphi^2,\qquad \kappa=\frac{W}{2a^2}\left(\frac1{k_w}+\frac1{k_s}\right).$$

The linear law is the limit $\kappa\to0$, in which both stiffnesses are infinite on the scale $W/a^2$.

A value of $\kappa$ requires a profile. I assume the cubic

$$U(x)=W\left(\frac{3x^2}{a^2}-\frac{2x^3}{a^3}\right),$$

for which $k_w=k_s=6W/a^2$ and hence $\kappa=1/6$. This profile also gives the barrier at any field below $\varphi=3/2$, where the barrier vanishes. The tilted profile has its extrema at $x/a=(1\mp r)/2$ with $r=\sqrt{1-2\varphi/3}$, and the energy difference between them is

$$B=W\left(1-\frac{2\varphi}{3}\right)^{3/2}.$$

Its expansion begins with $1-\varphi+\varphi^2/6$, in agreement with the stiffness argument.

**The corrected thickness**

The stopping condition is still $B=SkT$. To second order in the field it reads

$$\varphi-\kappa\varphi^2=p,$$

so that $\varphi=p+\kappa p^2$ to first order in $\kappa$. Since $X=qaV/(W\varphi)$, the limiting thickness becomes

$$X_L=X_L^{(0)}\left(1-\kappa p\right)=X_L^{(0)}\left[1-\kappa\left(1-\frac{SkT}{W}\right)\right].$$

The potential, the ionic charge and the distance $a$ have dropped out of the relative correction. What remains is the shape of the barrier, through $\kappa$, and the ratio $SkT/W$. Because $p<1$, the first correction is smaller than $\kappa$. It shrinks linearly as the temperature rises, since a hotter film stops growing at a higher remaining barrier.

For the cubic profile I can also solve the stopping condition without expanding:

$$X_L=\frac{2qaV}{3W\left[1-(SkT/W)^{2/3}\right]}.$$

This shows how much the first correction leaves out for that profile.

**Size of the correction between 300 and 500 K**

To obtain thicknesses I assume an ion of charge 3$e$, a distance $a$ of 0.2 nm and a Mott potential of 1.5 V. Together with the assumed $W$ and $u_0$, these define a model film, and the numbers belong to that model. The limit exists up to 534 K, which lies above the temperature range considered here.

| Temperature (K) | $X_L^{(0)}$ (nm) | First correction (percent) | Full cubic barrier (percent) |
|---|---|---|---|
| 300 | 1.14 | −7.30 | −8.45 |
| 400 | 2.00 | −4.17 | −4.51 |
| 500 | 7.94 | −1.05 | −1.07 |

The shape of the barrier matters at this level. If the profile between the rest site and the saddle is half a cosine wave, $U=\tfrac W2[1-\cos(\pi x/a)]$, both stiffnesses are $\pi^2W/2a^2$ and $\kappa=2/\pi^2$. The first correction at 300 K is then 8.87 percent instead of 7.30 percent.

The growth rate responds more strongly than the thickness, because the extra barrier stands in an exponent. At the uncorrected limiting thickness $\varphi=p$, and the rate is lower than $v_s$ by the factor

$$\exp\left(\frac{\kappa p^2W}{kT}\right).$$

For the cubic profile this factor is 9.25 at 300 K and 1.03 at 500 K. The full cubic barrier gives 10.4 and 1.03. A modest shift in thickness and a large change in rate are thus the same correction, read along two different axes.

**What happens to the inverse logarithmic law**

With the moving points included, the rate is $u\,e^{G}$, where

$$G=\frac{X_1}{X}-\frac{\kappa kT}{W}\left(\frac{X_1}{X}\right)^2.$$

For $X\ll X_1$ the time integral of $e^{-G}/u$ is dominated by its upper end, so that

$$t=\frac{e^{-G}}{u\,|dG/dX|},\qquad \left|\frac{dG}{dX}\right|=\frac{X_1}{X^2}\left(1-2\kappa\varphi\right).$$

Taking logarithms gives $G=\lambda-\ln(1-2\kappa\varphi)$. To first order in $\kappa$, the last logarithm contributes $2\kappa\varphi$, while the correction inside $G$ is $\kappa\varphi X_1/X$. Their ratio is $2X/X_1$, and terms of that relative size have already been dropped. The corrected law is therefore

$$\frac{X_1}{X}=\lambda+\frac{\kappa kT}{W}\lambda^2.$$

This form needs $X\ll X_1$, which the stopping condition did not. In the model, $X_1/X_L^{(0)}$ is 30.5 at 300 K but 2.63 at 500 K. I would therefore apply the corrected law near the limiting thickness at the cold end of the range and leave it aside at the hot end.

**Two consequences for your data analysis**

The first concerns a plot of $1/X$ against $\lambda$. The linear barrier gives a straight line of slope $1/X_1$. The corrected law gives a curve with slope

$$\frac{1}{X_1}\left(1+\frac{2\kappa kT}{W}\lambda\right).$$

A tangent read as $1/X_1$ thus returns too small an $X_1$. At $\lambda=pW/kT$ the slope is raised by the fraction $2\kappa p$, which for the cubic profile at 300 K is 14.6 percent.

The second concerns a Mott potential extracted from limiting thicknesses. If you insert a measured $X_L$ into the uncorrected formula, you obtain an apparent potential

$$V_{\rm app}=\frac{X_L\,pW}{qa}=V(1-\kappa p)$$

to first order. It lies below $V$ and rises with temperature, although $V$ itself is fixed. With the full cubic barrier, the model film with its potential of 1.5 V would yield 1.37 V at 300 K and 1.48 V at 500 K. Within these premises, a slow upward drift of the fitted potential is what a curved barrier produces. Before reading such a drift as a change in the Mott potential, refit the thicknesses with the factor $1-\kappa p$ and see whether the drift remains.